**Linear-parabolic oxide etching in a channel: law against full diffusion model**

The program tests the law δ² + Aδ = Bt for the etched length δ at time t, with A = 2D/k and B = 2Dε. Here D is the HF diffusivity, k the first-order surface rate constant, and ε the bath concentration divided by the HF consumed per volume of oxide. It solves the moving-boundary diffusion equation numerically, without assuming a linear profile, for still liquid and for full inflow. It asserts that the lengths agree with the law within ε/2, that an integrated moment identity holds, and that A and B can be recovered from two length-time points. It also asserts agreement with similarity solutions in the diffusion limit, and that a second-order surface reaction bends the reciprocal-rate line. For the chosen parameters, A = 400 µm, B = 91.03 µm²/s, and 400 µm takes 58.6 min. The largest length difference from the law is 0.42 % for still liquid and 0.17 % for full inflow. A tenfold weaker bath reduces the still-liquid difference at the longest length about tenfold.

## Verification by program

```python
"""Linear-parabolic etching of oxide in a straight channel.
Result under test: depth**2 + A*depth = B*t, A = 2D/k, B = 2D*eps.
D: diffusivity (um^2/s); k: first-order surface rate constant (um/s);
eps: bath HF concentration / HF consumed per volume of oxide;
beta: inward liquid speed / front speed (0 = still liquid, 1 = full inflow).
The law is compared with the full moving-boundary diffusion equation.
Concentrations in that equation are divided by the bath concentration.
"""
import numpy as np
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import erf

D = 2000.0
k = 10.0
bath = 5.0                 # mol/L
oxide_density = 2200.0     # g/L
molar_mass = 60.08         # g/mol, SiO2
hf_per_oxide = 6
demand = hf_per_oxide * oxide_density / molar_mass
eps = bath / demand
A = 2 * D / k
B = 2 * D * eps
start_depth = 1.0          # um, small recess used to start the simulation

cells = 50
y = np.linspace(0, 1, cells + 1)
h = y[1]
weights = simpson(np.eye(cells + 1), x=y, axis=-1)


def law_time(depth):
    return (depth**2 + A * depth) / B


def law_depth(time):
    return A / 2 * (np.sqrt(1 + 4 * B * time / A**2) - 1)


def simulate(rate_constant, ratio, beta, times):
    """Solve diffusion on the growing channel, scaled to 0 < y < 1."""
    def rhs(_, state):
        c = np.concatenate(([1.0], state[:-2]))
        depth = state[-2]
        speed = ratio * rate_constant * c[-1]
        end_slope = -depth * c[-1] / D * (
            rate_constant + (1 - beta) * speed)
        ext = np.append(c, c[-2] + 2 * h * end_slope)
        curvature = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / h**2
        slope = (ext[2:] - ext[:-2]) / (2 * h)
        dc = (D / depth**2 * curvature
              + (y[1:] - beta) * speed / depth * slope)
        inflow_integral_rate = speed * depth * (weights @ c)
        return np.concatenate((dc, [speed, inflow_integral_rate]))

    initial = np.concatenate((np.ones(cells), [start_depth, 0.0]))
    sol = solve_ivp(rhs, (0, times[-1]), initial, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    profiles = np.vstack((np.ones(len(times)), sol.y[:-2]))
    return sol.y[-2], profiles, sol.y[-1]


targets = np.array([20.0, 100.0, 200.0, 400.0, 800.0])
clocks = np.insert(law_time(targets), 3, 1800.0)
predicted = law_depth(clocks)
times = clocks - law_time(start_depth)
results = {}
for beta in (0, 1):
    depth, profiles, inflow = simulate(k, eps, beta, times)
    surface = profiles[-1]
    error = depth / predicted - 1
    assert np.max(np.abs(error)) < eps / 2
    assert np.max(np.abs(surface - 1 / (1 + k * depth / D))) < eps
    # Exact first-moment identity, including the initial uniform filling.
    moment = depth**2 * (weights @ (y[:, None] * profiles))
    left = B * times
    right = (depth**2 + A * depth + 2 * eps * (moment - beta * inflow)
             - start_depth**2 - A * start_depth - eps * start_depth**2)
    identity_error = np.max(np.abs(right / left - 1))
    assert identity_error < 1e-4
    results[beta] = (depth, surface, error, identity_error)

depth, surface, error, _ = results[0]
# Leading correction for still liquid.
excess = (B * clocks - depth**2 - A * depth) / (eps * depth**2)
assert np.max(np.abs(excess[1:] - (1 + 2 * surface[1:]) / 3)) < 2 * eps
# Local exponent where depth is close to A.
exponent = clocks[4] * eps * k * surface[4] / depth[4]
assert abs(exponent - 2 / 3) < eps
# Recover the two coefficients from two simulated length-time points.
q = clocks / depth
B_found = (depth[5] - depth[1]) / (q[5] - q[1])
A_found = B_found * q[1] - depth[1]
assert abs(B_found / B - 1) < 2 * eps
assert abs(A_found / A - 1) < 2 * eps

# A ten times more dilute bath must approach the law more closely.
dilute_depth, _, _ = simulate(k, eps / 10, 0, 10 * times)
dilute_error = dilute_depth[-1] / predicted[-1] - 1
assert 0.08 < dilute_error / error[-1] < 0.12

# Diffusion limit: similarity solution against a very fast reaction.
fast_k = 1e4
fast_A = 2 * D / fast_k
fast_time = 400.0**2 / B
B_ratios = []
for beta in (0, 1):
    def condition(lam):
        factor = np.exp(lam**2) if beta == 0 else 1.0
        return np.sqrt(np.pi) * lam * factor * erf(lam) - eps
    lam = brentq(condition, 1e-8, 1.0)
    B_similarity = 4 * D * lam**2
    B_ratios.append(B_similarity / B)
    fast_depth = simulate(fast_k, eps, beta, np.array([fast_time]))[0][0]
    B_sim = (fast_depth**2 + fast_A * fast_depth
             - start_depth**2 - fast_A * start_depth) / fast_time
    assert abs(B_sim / B_similarity - 1) < 3e-4
    expected = -eps / 3 if beta == 0 else eps / 6
    assert abs(B_ratios[-1] - 1 - expected) < eps**2


def relative_rate(resistance_ratio, order):
    s = brentq(lambda c: 1 - c - resistance_ratio * c**order, 0, 1)
    return s**order


bend = []
for order in (1, 2):
    reciprocal = [1 / relative_rate(r, order) for r in (0, 1, 2)]
    bend.append(reciprocal[2] - 2 * reciprocal[1] + reciprocal[0])
assert abs(bend[0]) < 1e-9
assert abs(bend[1]) > 0.1

print(f"Diffusivity D = {D:.0f} um^2/s")
print(f"Surface rate constant k = {k:.0f} um/s")
print(f"Bath HF concentration = {bath:.1f} mol/L")
print(f"Oxide density = {oxide_density:.0f} g/L")
print(f"Oxide molar mass = {molar_mass:.2f} g/mol")
print(f"HF consumed per SiO2 = {hf_per_oxide} (dimensionless)")
print(f"HF demand N = {demand:.1f} mol/L of oxide")
print(f"Ratio eps = {eps:.5f} (dimensionless)")
print(f"A = {A:.1f} um")
print(f"B = {B:.2f} um^2/s")
print(f"Equal-resistance length D/k = {D/k:.1f} um")
print(f"Initial etch rate = {eps*k:.4f} um/s = {60*eps*k:.2f} um/min")
print("Law: length (um), time (s), surface/bath concentration")
for length in targets:
    print(f"  {length:.0f}, {law_time(length):.1f}, "
          f"{1/(1+k*length/D):.4f}")
print(f"Time to 400 um = {law_time(400.0)/60:.1f} min")
print(f"Law length at 1800 s = {law_depth(1800.0):.2f} um")
print(f"Linear estimate at 1800 s = {eps*k*1800:.2f} um")
print(f"Parabolic estimate at 1800 s = {np.sqrt(B*1800):.2f} um")
for beta in (0, 1):
    d, s, e, ident = results[beta]
    name = "still liquid" if beta == 0 else "full inflow"
    print(f"Full model, {name}, length at 1800 s = {d[3]:.2f} um")
    print(f"  largest length difference from law = "
          f"{100*np.max(np.abs(e)):.3f} %")
    print(f"  largest identity error = {100*ident:.5f} %")
    print(f"  diffusion-limit B / law B = {B_ratios[beta]:.5f}")
print(f"Local exponent near length A = {exponent:.4f} (dimensionless)")
print(f"A recovered from full model = {A_found:.2f} um")
print(f"B recovered from full model = {B_found:.2f} um^2/s")
print(f"Final length difference, original bath = {100*error[-1]:.4f} %")
print(f"Final length difference, tenfold dilution = "
      f"{100*dilute_error:.4f} %")
print("Rate/initial rate at length D/k (dimensionless):")
print(f"  first order = {relative_rate(1, 1):.4f}")
print(f"  second order = {relative_rate(1, 2):.4f}")
print("Second difference of reciprocal rate at 0, D/k, 2D/k:")
print(f"  first order = {abs(bend[0]):.4f} (dimensionless)")
print(f"  second order = {bend[1]:.4f} (dimensionless)")
print("all good")
```

Output:

```
Diffusivity D = 2000 um^2/s
Surface rate constant k = 10 um/s
Bath HF concentration = 5.0 mol/L
Oxide density = 2200 g/L
Oxide molar mass = 60.08 g/mol
HF consumed per SiO2 = 6 (dimensionless)
HF demand N = 219.7 mol/L of oxide
Ratio eps = 0.02276 (dimensionless)
A = 400.0 um
B = 91.03 um^2/s
Equal-resistance length D/k = 200.0 um
Initial etch rate = 0.2276 um/s = 13.65 um/min
Law: length (um), time (s), surface/bath concentration
  20, 92.3, 0.9091
  100, 549.3, 0.6667
  200, 1318.2, 0.5000
  400, 3515.3, 0.3333
  800, 10545.9, 0.2000
Time to 400 um = 58.6 min
Law length at 1800 s = 251.50 um
Linear estimate at 1800 s = 409.64 um
Parabolic estimate at 1800 s = 404.79 um
Full model, still liquid, length at 1800 s = 250.51 um
  largest length difference from law = 0.421 %
  largest identity error = 0.00005 %
  diffusion-limit B / law B = 0.99249
Full model, full inflow, length at 1800 s = 251.74 um
  largest length difference from law = 0.167 %
  largest identity error = 0.00005 %
  diffusion-limit B / law B = 1.00381
Local exponent near length A = 0.6665 (dimensionless)
A recovered from full model = 397.00 um
B recovered from full model = 90.17 um^2/s
Final length difference, original bath = -0.4210 %
Final length difference, tenfold dilution = -0.0424 %
Rate/initial rate at length D/k (dimensionless):
  first order = 0.5000
  second order = 0.3820
Second difference of reciprocal rate at 0, D/k, 2D/k:
  first order = 0.0000 (dimensionless)
  second order = -0.2361 (dimensionless)
all good
```
